# Monolayer Stiffness: Why the Gigapascal Value Depends on Vacuum Height: test program

```python
"""
Result under test: for one sheet in a periodic cell of height H, the in-plane
elastic constant per cell volume is C = C2D / H, so C * H = C2D is intrinsic
as long as periodic images hardly interact.
Symbols: a lattice constant, d bond length, k_s bond spring, k_t angle spring
(energy k_t d^2 dtheta^2 / 2), C6 image attraction coefficient, kappa bending
rigidity, tau tension.  Lengths in nm, stiffness in N/m, energy in
(N/m) nm^2 = 1e-18 J, hence energy / nm^3 is GPa and energy / nm^2 is N/m.
The atoms are held in the plane of their sheet in all elastic constants.
The lattice constant and the springs are round values in the rough regime of
planar GaN; C6, kappa and beta are only illustrative.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize
from scipy.special import zeta

EV = const.e / 1e-18
a = 0.32
d = a / np.sqrt(3)
k_s, k_t = 330.0, 14.0
C6_eV = 1e-4
C6 = C6_eV * EV
beta = 15.0
mass_u = np.array([69.723, 14.007])
a1 = a * np.array([1.0, 0.0])
a2 = a * np.array([0.5, np.sqrt(3) / 2])
tau_B = (a1 + a2) / 3
area = a1[0] * a2[1] - a1[1] * a2[0]

# An atom is (species, i, j); the first atom of an angle is its centre.
near_A = [(1, 0, 0), (1, -1, 0), (1, 0, -1)]
near_B = [(0, 0, 0), (0, 1, 0), (0, 0, 1)]
bonds = [((0, 0, 0), b) for b in near_A]
angles = [((0, 0, 0), p, q) for p, q in combinations(near_A, 2)]
angles += [((1, 0, 0), p, q) for p, q in combinations(near_B, 2)]


def position(atom, F, w):
    s, i, j = atom
    return F @ (i * a1 + j * a2 + s * tau_B) + s * w


def coordinate(points):
    """Bond length for two points, angle at the first point for three."""
    u = points[1] - points[0]
    if len(points) == 2:
        return np.hypot(u[0], u[1])
    v = points[2] - points[0]
    return abs(np.arctan2(u[0] * v[1] - u[1] * v[0], u @ v))


def sheet_energy(F, w, morse=False):
    energy = 0.0
    for term in bonds:
        x = coordinate([position(t, F, w) for t in term]) - d
        if morse:
            energy += k_s / (2 * beta**2) * (1 - np.exp(-beta * x))**2
        else:
            energy += 0.5 * k_s * x**2
    for term in angles:
        x = coordinate([position(t, F, w) for t in term]) - 2 * np.pi / 3
        energy += 0.5 * k_t * d**2 * x**2
    return energy


R_CUT = 15.0
n_max = int(R_CUT / a * 1.2) + 2
I, J = np.meshgrid(np.arange(-n_max, n_max + 1), np.arange(-n_max, n_max + 1))
lattice = I.reshape(-1, 1) * a1 + J.reshape(-1, 1) * a2
lattice = lattice[np.hypot(lattice[:, 0], lattice[:, 1]) < R_CUT]


def image_energy(F, w, height, layers, tilt):
    """Explicit atom-by-atom -C6/r^6 sum between different sheets."""
    total = 0.0
    strained = lattice @ F.T
    offset = F @ tau_B + w
    for p, zp in enumerate(layers):
        for q, zq in enumerate(layers):
            for n in range(-4, 5):
                if p == q and n == 0:
                    continue
                dz = zp - zq + n * height
                slide = F @ (n * tilt)
                for weight, off in ((2, 0 * offset), (1, offset), (1, -offset)):
                    r = strained + (slide + off)
                    r2 = r[:, 0]**2 + r[:, 1]**2 + dz**2
                    total -= 0.5 * weight * C6 * np.sum(1 / (r2 * r2 * r2))
    return total


def curvature(height=None, layers=(0.0,), tilt=np.zeros(2), morse=False,
              biaxial=0.0, clamped=False):
    """Second strain derivatives of the cell energy, sublattice shift relaxed."""
    def energy(x):
        F = np.array([[1 + x[0], x[2] / 2], [x[2] / 2, 1 + x[1]]])
        w = d * x[3:]
        e = len(layers) * sheet_energy(F, w, morse)
        if height is not None:
            e += image_energy(F, w, height, layers, tilt)
        return e
    x0 = np.array([biaxial, biaxial, 0.0, 0.0, 0.0])
    h = 3e-4
    step = h * np.eye(5)
    e0 = energy(x0)
    M = np.zeros((5, 5))
    for i in range(5):
        M[i, i] = (energy(x0 + step[i]) - 2 * e0 + energy(x0 - step[i])) / h**2
        for j in range(i):
            M[i, j] = M[j, i] = (
                energy(x0 + step[i] + step[j]) - energy(x0 + step[i] - step[j])
                - energy(x0 - step[i] + step[j])
                + energy(x0 - step[i] - step[j])) / (4 * h**2)
    if clamped:
        return M[:3, :3]
    return M[:3, :3] - M[:3, 3:] @ np.linalg.solve(M[3:, 3:], M[3:, :3])


def constant_GPa(height, layers=(0.0,), tilt=np.zeros(2)):
    """Elastic matrix per volume of the three-dimensional cell, and V/A."""
    cell = np.array([[*a1, 0.0], [*a2, 0.0], [*tilt, height]])
    volume = abs(np.linalg.det(cell))
    return curvature(height, layers, tilt) / volume, volume / area


# Sheet stiffness: numerical curvature against the closed spring formulas.
C2 = curvature() / area
C2_clamped = curvature(clamped=True) / area
C11, C12, C66 = C2[0, 0], C2[0, 1], C2[2, 2]
sum_formula = k_s / np.sqrt(3)
diff_formula = 4 * np.sqrt(3) * k_s * k_t / (k_s + 6 * k_t)
clamped_formula = (k_s + 6 * k_t) / (2 * np.sqrt(3))
assert abs((C11 + C12) / sum_formula - 1) < 1e-5
assert abs((C11 - C12) / diff_formula - 1) < 1e-5
assert abs(2 * C66 / diff_formula - 1) < 1e-5
assert abs((C2_clamped[0, 0] - C2_clamped[0, 1]) / clamped_formula - 1) < 1e-5
assert abs(C2_clamped[0, 0] + C2_clamped[0, 1] - C11 - C12) < 1e-3

# A strip pulled along x with free edges: direct energy minimisation.
Y_formula, nu_formula = C11 - C12**2 / C11, C12 / C11
Y_pull, nu_pull = [], []
for pull in (1e-3, -1e-3):
    def strip(y):
        F = np.diag([1 + pull, 1 + pull * y[0]])
        return sheet_energy(F, pull * d * y[1:]) / pull**2
    best = minimize(strip, [-0.3, 0.0, 0.0], method="Nelder-Mead",
                    options=dict(xatol=1e-7, fatol=1e-11, maxiter=4000,
                                 maxfev=4000))
    Y_pull.append(2 * best.fun / area)
    nu_pull.append(-best.x[0])
assert abs(np.mean(Y_pull) / Y_formula - 1) < 1e-3
assert abs(np.mean(nu_pull) / nu_formula - 1) < 1e-3

# Sound speeds from the dynamical matrix, which contains no cell height.
mass = mass_u * const.atomic_mass
rho2 = mass.sum() / (area * 1e-18)


def sound_speeds(direction, q=0.02):
    qvec = q * np.array([np.cos(direction), np.sin(direction)])
    D = np.zeros((4, 4), complex)
    still = np.zeros(2)
    for term in bonds + angles:
        points = [position(t, np.eye(2), still) for t in term]
        row = np.zeros(4, complex)
        for n, (s, i, j) in enumerate(term):
            phase = np.exp(1j * qvec @ (i * a1 + j * a2))
            for axis in range(2):
                up = [p.copy() for p in points]
                down = [p.copy() for p in points]
                up[n][axis] += 1e-5
                down[n][axis] -= 1e-5
                slope = (coordinate(up) - coordinate(down)) / 2e-5
                row[2 * s + axis] += slope * phase / np.sqrt(mass[s])
        spring = k_s if len(term) == 2 else k_t * d**2
        D += spring * np.outer(row.conj(), row)
    omega2 = np.linalg.eigvalsh(D)[:2]
    return np.sqrt(omega2) / (q * 1e9)


v_T, v_L = sound_speeds(0.0)
for direction in (0.0, 0.3):
    slow, fast = sound_speeds(direction)
    assert abs(rho2 * fast**2 / C11 - 1) < 1e-3
    assert abs(rho2 * slow**2 / C66 - 1) < 1e-3

# Supercells of different height, with image attraction included, at fixed
# lattice constant.  With anharmonic bonds, relaxing the lattice constant can
# reverse the sign of the image shift when the sheets are close.
heights = np.array([0.5, 1.0, 1.5, 2.0, 3.0])
C_cell = np.array([constant_GPa(H)[0][0, 0] for H in heights])
product = C_cell * heights
slope = np.polyfit(np.log(heights[1:]), np.log(C_cell[1:]), 1)[0]
assert abs(slope + 1) < 1e-3
for H, C in zip(heights[1:], C_cell[1:]):
    rho3 = mass.sum() / (area * H * 1e-27)
    assert abs(rho3 * v_L**2 / 1e9 / C - 1) < 1e-3
assert 1e-3 < abs(product[0] / C11 - 1) < 1e-2


def image_shift(H):
    return -np.pi * zeta(4) * 4 * C6 / (area**2 * H**4)


# Tolerance covers the finite number of images and the in-plane cutoff.
for n in (1, 2):
    assert abs((product[n] - C11) / image_shift(heights[n]) - 1) < 0.02

# Controls: filled cell, isolated pair of sheets, slanted cell.
filled = constant_GPa(1.0, layers=(0.0, 0.5))[0][0, 0]
assert abs(filled / C_cell[0] - 1) < 1e-4
pair = constant_GPa(3.0, layers=(0.0, 0.5))[0][0, 0]
assert abs(pair * 3.0 / (2 * C11) - 1) < 5e-3
tilt = np.array([0.8, 0.0])
slanted, normal_height = constant_GPa(1.5, tilt=tilt)
c_length = np.hypot(tilt[0], 1.5)
assert abs(slanted[0, 0] * normal_height / C11 - 1) < 1e-3
assert abs(slanted[0, 0] * c_length / C11 - 1) > 0.1

# Thermal ripples: discrete mode sum against the integrated formula.
T, kappa_eV, tension = 300.0, 1.0, 1.0
kT, kappa = const.k * T / 1e-18, kappa_eV * EV
q_m = np.sqrt(4 * np.pi / area)
box = 100.0
n_q = int(q_m * box / (2 * np.pi)) + 1
qx, qy = np.meshgrid(np.arange(-n_q, n_q + 1), np.arange(-n_q, n_q + 1))
q2 = (2 * np.pi / box)**2 * (qx**2 + qy**2)
q2 = q2[(q2 > 0) & (q2 < q_m**2)]


def hidden_area(t):
    return kT / (2 * box**2) * np.sum(1 / (kappa * q2 + t))


ripple_sum = -(hidden_area(tension + 1e-3) - hidden_area(tension - 1e-3)) / 2e-3
ripple = kT / (8 * np.pi * kappa) * (1 / tension
                                     - 1 / (tension + kappa * q_m**2))
assert abs(ripple_sum / ripple - 1) < 0.01
bare = 2 / (C11 + C12)

# Bond anharmonicity under equal biaxial pre-strain: change of the energy
# curvature, which differs from the tangent response of the tension.
pre = 0.01
M = curvature(morse=True, biaxial=pre) / area
morse_ratio = (M[0, 0] + M[0, 1]) / (C11 + C12)
x = beta * d * pre
assert abs(morse_ratio / (2 * np.exp(-2 * x) - np.exp(-x)) - 1) < 1e-4

print(f"lattice constant a = {a:.2f} nm, bond length d = {d:.4f} nm")
print(f"cell area A = {area:.5f} nm^2")
print(f"bond spring k_s = {k_s:.0f} N/m, angle spring k_t = {k_t:.0f} N/m")
print(f"C11 + C12 (sheet) = {C11 + C12:.2f} N/m")
print(f"C11 - C12 (sheet, relaxed) = {C11 - C12:.2f} N/m")
print(f"C11 - C12 (sheet, clamped) = {clamped_formula:.2f} N/m")
print(f"sheet C11 = {C11:.2f}, C12 = {C12:.2f}, C66 = {C66:.2f} N/m")
print(f"sheet C11 with clamped atoms = {C2_clamped[0, 0]:.2f} N/m")
print(f"sheet Young stiffness Y2D = {Y_formula:.2f} N/m")
print(f"same from pulled strip = {np.mean(Y_pull):.2f} N/m")
print(f"Poisson ratio = {nu_formula:.4f}, strip {np.mean(nu_pull):.4f}")
print(f"masses Ga, N = {mass_u[0]:.3f}, {mass_u[1]:.3f} u")
print(f"sheet mass density = {rho2 * 1e6:.4f} mg/m^2")
print(f"sound speeds v_L = {v_L:.0f} m/s, v_T = {v_T:.0f} m/s")
print(f"C11 from v_L and sheet density = {rho2 * v_L**2:.2f} N/m")
print(f"image coefficient C6 = {C6_eV:.1e} eV nm^6")
for H, C, P in zip(heights, C_cell, product):
    print(f"H = {H:.1f} nm: C11 = {C:.2f} GPa, C11*H = {P:.3f} N/m")
print(f"log-log slope of C11 against H, 1 to 3 nm = {slope:.5f}")
for H in (0.5, 1.0):
    print(f"image shift formula at H = {H:.1f} nm: {image_shift(H):.4f} N/m")
print(f"image shift, truncated atom sum at 1.0 nm: {product[1] - C11:.4f} N/m")
print(f"two sheets in 1.0 nm cell (filled): C11 = {filled:.2f} GPa")
print(f"two sheets 0.5 nm apart, H = 3.0 nm: C11*H = {pair * 3:.2f} N/m")
print(f"slanted cell: V/A = {normal_height:.2f} nm, |c| = {c_length:.2f} nm")
print(f"slanted cell: C11 = {slanted[0, 0]:.2f} GPa")
print(f"slanted: C11*V/A = {slanted[0, 0] * normal_height:.2f} N/m")
print(f"slanted: C11*|c| = {slanted[0, 0] * c_length:.2f} N/m (wrong)")
print(f"ripples: T = {T:.0f} K, kappa = {kappa_eV:.1f} eV, "
      f"tau = {tension:.1f} N/m")
print(f"ripple cutoff q_m = {q_m:.2f} 1/nm")
print(f"areal compliance of flat sheet = {bare:.5f} m/N")
print(f"added ripple compliance = {ripple:.6f} m/N")
print(f"ripple / flat compliance = {100 * ripple / bare:.1f} %")
print(f"Morse parameter beta = {beta:.0f} 1/nm, pre-strain = {100 * pre:.0f} %")
print(f"change of curvature C11 + C12 by pre-strain = {100 * (morse_ratio - 1):.1f} %")
print("no test failed")
```

It prints:

```
lattice constant a = 0.32 nm, bond length d = 0.1848 nm
cell area A = 0.08868 nm^2
bond spring k_s = 330 N/m, angle spring k_t = 14 N/m
C11 + C12 (sheet) = 190.53 N/m
C11 - C12 (sheet, relaxed) = 77.31 N/m
C11 - C12 (sheet, clamped) = 119.51 N/m
sheet C11 = 133.92, C12 = 56.61, C66 = 38.66 N/m
sheet C11 with clamped atoms = 155.02 N/m
sheet Young stiffness Y2D = 109.99 N/m
same from pulled strip = 109.99 N/m
Poisson ratio = 0.4227, strip 0.4227
masses Ga, N = 69.723, 14.007 u
sheet mass density = 1.5678 mg/m^2
sound speeds v_L = 9242 m/s, v_T = 4966 m/s
C11 from v_L and sheet density = 133.92 N/m
image coefficient C6 = 1.0e-04 eV nm^6
H = 0.5 nm: C11 = 266.95 GPa, C11*H = 133.477 N/m
H = 1.0 nm: C11 = 133.89 GPa, C11*H = 133.893 N/m
H = 1.5 nm: C11 = 89.28 GPa, C11*H = 133.915 N/m
H = 2.0 nm: C11 = 66.96 GPa, C11*H = 133.918 N/m
H = 3.0 nm: C11 = 44.64 GPa, C11*H = 133.920 N/m
log-log slope of C11 against H, 1 to 3 nm = -0.99982
image shift formula at H = 0.5 nm: -0.4433 N/m
image shift formula at H = 1.0 nm: -0.0277 N/m
image shift, truncated atom sum at 1.0 nm: -0.0276 N/m
two sheets in 1.0 nm cell (filled): C11 = 266.95 GPa
two sheets 0.5 nm apart, H = 3.0 nm: C11*H = 267.43 N/m
slanted cell: V/A = 1.50 nm, |c| = 1.70 nm
slanted cell: C11 = 89.28 GPa
slanted: C11*V/A = 133.91 N/m
slanted: C11*|c| = 151.77 N/m (wrong)
ripples: T = 300 K, kappa = 1.0 eV, tau = 1.0 N/m
ripple cutoff q_m = 11.90 1/nm
areal compliance of flat sheet = 0.01050 m/N
added ripple compliance = 0.000985 m/N
ripple / flat compliance = 9.4 %
Morse parameter beta = 15 1/nm, pre-strain = 1 %
change of curvature C11 + C12 by pre-strain = -8.1 %
no test failed
```
